\section*{How much silicon can a growing oxide inject into the wafer?}

\textbf{Question.} Take a fully relaxed thermal oxide in which one SiO$_2$ unit occupies $R=2.25$ times the volume of an atom in the silicon crystal. Suppose the misfit is relieved by pushing silicon atoms into the crystal as self-interstitials. Counting volumes, I get either $R-1$ or $(R-1)/R$ for the largest injection. Which is right, and in what sense is it an upper limit? How does it scale with $R$, with oxide thickness and with time, and when does the ability of the wafer to carry the atoms away become the tighter constraint?

\bigskip

\textbf{Answer.} Both are right, with different denominators. At most $R-1=1.25$ atoms are ejected per atom oxidised, and they make up at most $(R-1)/R=0.556$ of all the silicon removed from the interface. Whether the crystal can carry that flux at all times is decided by one further dimensionless number, derived below.

\subsection*{The volume balance}

Let a planar oxide grow from zero thickness on a semi-infinite crystal. A silicon atom in the crystal occupies the volume $\Omega$, and an SiO$_2$ unit occupies $R\Omega$, with $R>1$. Per unit area, $N_o$ atoms have been oxidised and $N_e\ge 0$ have been ejected into the crystal. The count $N_e$ is net: an atom that returns to a lattice site at the interface is not included, and one that is oxidised later belongs to $N_o$. No silicon evaporates, no voids form, and the oxide does not spread sideways.

Measure heights relative to the lattice planes just below the interface. The oxide thickness $X$, the recession $s$ of the interface and the rise $h$ of the outer surface are
\begin{equation}
X=R\Omega N_o,\qquad s=\Omega\,(N_o+N_e),\qquad h=X-s .
\end{equation}
Define the yield $\theta=N_e/N_o$ and the ejected fraction $f=N_e/(N_o+N_e)=\theta/(1+\theta)$. Then
\begin{equation}
\frac{h}{X}=\frac{R-1-\theta}{R}.
\label{eq:rise}
\end{equation}
Conservation of volume by itself allows any yield, since for $\theta>R-1$ the outer surface would sink. The ceiling needs one more premise: ejection serves to relieve misfit and stops when none is left, so that $h\ge0$. Because $f$ increases with $\theta$, this gives
\begin{equation}
\theta\le\theta_{\max}=R-1,\qquad f\le f_{\max}=\frac{R-1}{R}.
\label{eq:ceiling}
\end{equation}
At equality each oxide unit fills the space of $R$ silicon atoms, of which one is oxidised and $R-1$ leave.

Write $\delta=R-1$ for the misfit and $\eta=\theta/\delta$ for the share of it relieved by ejection, with $0\le\eta\le1$. The injected dose and the rise in Eq.~\eqref{eq:rise} become
\begin{equation}
N_e=\eta\,\frac{f_{\max}X}{\Omega},\qquad h=(1-\eta)f_{\max}X .
\label{eq:dose}
\end{equation}
For $R=2.25$ the balance reads as follows.
\begin{center}
\begin{tabular}{ccccc}
\hline
$\eta$ & $\theta$ & $f$ & $s/X$ & $h/X$\\
\hline
$0$ & $0$ & $0$ & $0.444$ & $0.556$\\
$1/10$ & $0.125$ & $0.111$ & $0.500$ & $0.500$\\
$1/2$ & $0.625$ & $0.385$ & $0.722$ & $0.278$\\
$1$ & $1.25$ & $0.556$ & $1$ & $0$\\
\hline
\end{tabular}
\end{center}
Ejection moves the extra volume elsewhere. If each ejected atom ends on a new lattice site deep in the crystal and adds its volume $\Omega$ by thickening the wafer, the outer surface rises relative to the deep lattice by $h+\Omega N_e=f_{\max}X$, whatever $\eta$ is.

\subsection*{Dimensional analysis}

The balance contains two volumes and no time, so its single dimensionless material parameter is $R$. At fixed $R$, the ceiling \eqref{eq:ceiling} is therefore independent of temperature, oxidant pressure and growth rate.

Rates need further premises. Let the oxide follow the linear-parabolic (Deal--Grove) law with constant $A$ and $B$,
\begin{equation}
X^2+AX=Bt .
\label{eq:growth}
\end{equation}
Let the interstitials have a constant diffusivity $D$, and let $c_m$ be the largest excess concentration that the crystal is allowed to hold at the interface. The seven quantities $\Omega$, $R\Omega$, $A$, $B$, $t$, $D$ and $c_m$ involve two dimensions, length and time. By the Buckingham theorem they form five groups, which we choose as
\begin{equation}
R,\qquad \tau=\frac{4Bt}{A^2},\qquad \frac{B}{D},\qquad \Omega c_m,\qquad \frac{A}{\Omega^{1/3}} .
\end{equation}

For numbers, take the assumed values $\Omega=0.02$~nm$^3$, $A=200$~nm, $B=3$~nm$^2$/s, $D=1 \times 10^{-9}$~cm$^2$/s and $c_m=1 \times 10^{14}$~cm$^{-3}$. Results that contain them belong to this model. As a reference thickness take $X=100$~nm, which is reached at $t=10000$~s, or $\tau=3$.

\subsection*{Limits in misfit, relief and compression}

\textbf{Misfit.} Expanding $f_{\max}=\delta/(1+\delta)$ as a geometric series on either side gives
\begin{equation}
f_{\max}=
\begin{cases}
\delta\,(1-\delta+\dots), & \delta\ll1,\\[2pt]
1-\delta^{-1}+\dots, & \delta\gg1 .
\end{cases}
\end{equation}
At small misfit your two expressions agree to first order. At large misfit the yield grows without bound while the fraction saturates at one. The leading terms cross at $\delta=1$, that is $R=2$, where equal numbers of atoms are ejected and oxidised. Your oxide lies above this crossover and outside the radius of convergence of the small-misfit series. Its sensitivities to $R$ are
\begin{equation}
\frac{\mathrm{d}\ln\theta_{\max}}{\mathrm{d}\ln R}=\frac{R}{R-1}=1.80,\qquad
\frac{\mathrm{d}\ln f_{\max}}{\mathrm{d}\ln R}=\frac{1}{R-1}=0.800.
\end{equation}

\textbf{Partial relief.} For a share $\eta$ the fraction is $f=\eta\delta/(1+\eta\delta)$, with the limits
\begin{equation}
f=
\begin{cases}
\eta\delta\,(1-\eta\delta+\dots), & \eta\delta\ll1,\\[2pt]
f_{\max}-\dfrac{\delta}{R^2}\,(1-\eta)+\dots, & 1-\eta\ll1 .
\end{cases}
\end{equation}
The slope $\mathrm{d}f/\mathrm{d}\eta$ falls from $1.25$ at $\eta=0$ to $0.247$ at $\eta=1$. Setting $f=f_{\max}/2$ shows that half the ceiling fraction is reached at $\eta=1/(R+1)=0.308$.

\textbf{Compression.} If the oxide retains a fractional volume compression $\varepsilon$, replace $R$ by $R(1-\varepsilon)$. The ceiling on $f$ becomes
\begin{equation}
1-\frac{1}{R(1-\varepsilon)}=f_{\max}-\frac{\varepsilon}{R}-\frac{\varepsilon^2}{R}-\dots
\end{equation}
It falls with an initial slope of magnitude $0.444$ and vanishes at $\varepsilon=f_{\max}$, where compression takes up the whole misfit. The relaxed oxide thus has a higher ceiling than any compressed one. From here on $\varepsilon=0$.

\subsection*{Scaling with time}

The positive root of Eq.~\eqref{eq:growth} is $X=(A/2)(\sqrt{1+\tau}-1)$. Putting $\eta=1$ in Eq.~\eqref{eq:dose} and differentiating gives the ceiling dose and the flux that maintains it:
\begin{equation}
N_{\max}=\frac{f_{\max}A}{2\Omega}\left(\sqrt{1+\tau}-1\right),\qquad
J=\frac{J_0}{\sqrt{1+\tau}},\qquad J_0=\frac{f_{\max}B}{\Omega A}.
\label{eq:flux}
\end{equation}
The two regimes of the dose are
\begin{equation}
N_{\max}=\frac{f_{\max}A}{2\Omega}\times
\begin{cases}
\dfrac{\tau}{2}\left(1-\dfrac{\tau}{4}+\dots\right), & \tau\ll1,\\[8pt]
\sqrt{\tau}\left(1-\dfrac{1}{\sqrt{\tau}}+\dots\right), & \tau\gg1 .
\end{cases}
\label{eq:regimes}
\end{equation}
The leading terms cross at $\tau=4$, or $t=A^2/B=1.33 \times 10^{4}$~s. In the model $J_0=4.17 \times 10^{13}$~cm$^{-2}$\,s$^{-1}$, and the ceiling dose at the reference thickness is $2.78 \times 10^{17}$~cm$^{-2}$.

\subsection*{Can the crystal carry the ceiling flux?}

Let the excess interstitial concentration $c(z,t)$ at depth $z$ start from zero and obey $\partial_t c=D\,\partial_z^2c$, with no sinks in the bulk. Take $B\ll D$ and treat the interface as fixed at $z=0$. Since $s\le X\le\sqrt{Bt}$, the ratio of its recession to the diffusion length $\sqrt{Dt}$ is at most $\sqrt{B/D}$, here $0.00548$.

A dose $J\,\mathrm{d}t'$ injected at time $t'$ spreads as a half Gaussian, whose value at the interface is $J\,\mathrm{d}t'/\sqrt{\pi D(t-t')}$. Summing these contributions with the flux of Eq.~\eqref{eq:flux} gives the interface concentration
\begin{equation}
c_s=\frac{f_{\max}}{2\Omega}\sqrt{\frac{B}{\pi D}}\int_0^\tau\frac{\mathrm{d}\tau'}{\sqrt{(1+\tau')(\tau-\tau')}} .
\end{equation}
The substitution $\tau-\tau'=(1+\tau)\sin^2\varphi$ turns the integral into $2\int\mathrm{d}\varphi$, with $\varphi$ running from $0$ to $\arctan\sqrt{\tau}$. Hence
\begin{equation}
c_s=c_\infty\,\frac{2}{\pi}\arctan\sqrt{\tau},\qquad
c_\infty=\frac{f_{\max}}{2\Omega}\sqrt{\frac{\pi B}{D}},
\label{eq:cs}
\end{equation}
with the limits
\begin{equation}
\frac{c_s}{c_\infty}=
\begin{cases}
\dfrac{2}{\pi}\sqrt{\tau}\left(1-\dfrac{\tau}{3}+\dots\right), & \tau\ll1,\\[8pt]
1-\dfrac{2}{\pi\sqrt{\tau}}+\dots, & \tau\gg1 .
\end{cases}
\end{equation}
The concentration reaches half its final value at $\tau=1$. It saturates because, in parabolic growth, the dose and the diffusion length both increase as $\sqrt{t}$. The model gives $c_\infty=1.35 \times 10^{20}$~cm$^{-3}$, and $c_s=8.99 \times 10^{19}$~cm$^{-3}$ at the reference thickness.

Comparing $c_\infty$ with the allowed concentration combines three of the five groups into one:
\begin{equation}
\Lambda=\frac{c_m}{c_\infty}=\frac{2\,\Omega c_m}{f_{\max}}\sqrt{\frac{D}{\pi B}} .
\end{equation}
For $\Lambda\ge1$ the crystal carries the ceiling flux at all times. Small misfit, slow oxidation and fast diffusion each favour this regime. For $\Lambda<1$, Eq.~\eqref{eq:cs} reaches $c_m$ at
\begin{equation}
\tau_*=\tan^2\frac{\pi\Lambda}{2},\qquad
X_*=A\,\frac{\sin^2(\pi\Lambda/4)}{\cos(\pi\Lambda/2)} .
\end{equation}
Expanding the tangent near its zero and near its pole gives
\begin{equation}
\tau_*=
\begin{cases}
\dfrac{\pi^2\Lambda^2}{4}\left(1+\dfrac{\pi^2\Lambda^2}{6}+\dots\right), & \Lambda\ll1,\\[8pt]
\dfrac{4}{\pi^2(1-\Lambda)^2}-\dfrac{2}{3}+\dots, & 0<1-\Lambda\ll1 .
\end{cases}
\end{equation}
The model has $\Lambda=7.42 \times 10^{-7}$ and, formally, $X_*=6.79 \times 10^{-11}$~nm. This is far below the atomic length $\Omega^{1/3}=0.271$~nm, so the model crystal cannot sustain the ceiling flux through the growth of one atomic layer.

\subsection*{The transport bound}

Now allow any injection history that keeps $c_s\le c_m$. By the maximum principle for the diffusion equation, the profile lies below the one obtained by holding the interface at $c_m$ from the start. Therefore
\begin{equation}
N_e\le\int_0^\infty c_m\,\mathrm{erfc}\!\left(\frac{z}{2\sqrt{Dt}}\right)\mathrm{d}z=2c_m\sqrt{\frac{Dt}{\pi}} .
\end{equation}
Divide by $N_{\max}=f_{\max}X/\Omega$ and use $\sqrt{Bt}=X\sqrt{1+A/X}$. Together with the volume ceiling, this gives
\begin{equation}
\eta\le\min\left(1,\ \Lambda\sqrt{1+\frac{A}{X}}\right).
\label{eq:both}
\end{equation}
The second entry is the transport bound. Its limits are
\begin{equation}
\Lambda\sqrt{1+\frac{A}{X}}=
\begin{cases}
\Lambda\sqrt{\dfrac{A}{X}}\left(1+\dfrac{X}{2A}+\dots\right), & X\ll A,\\[8pt]
\Lambda\left(1+\dfrac{A}{2X}+\dots\right), & X\gg A .
\end{cases}
\end{equation}
For $\Lambda<1$ the two entries of Eq.~\eqref{eq:both} are equal at
\begin{equation}
X_\times=\frac{A\Lambda^2}{1-\Lambda^2}.
\end{equation}
The volume ceiling is the tighter limit below $X_\times$, and transport is the tighter limit above it. The thickness $X_*$ refers to a flux held at the ceiling, whereas $X_\times$ refers to the accumulated dose. Both scale as $A\Lambda^2$ for small $\Lambda$, where $X_\times/X_*\to16/\pi^2$.

At the reference thickness the model gives $N_e\le3.57 \times 10^{11}$~cm$^{-2}$, $\eta\le1.28 \times 10^{-6}$ and $\theta\le1.61 \times 10^{-6}$. By Eq.~\eqref{eq:dose}, nearly all the misfit then goes into raising the outer surface.

\subsection*{Stacking faults}

Faults that absorb interstitials during growth remove the premise of a crystal without sinks, and the transport bound with it. The volume ceiling still holds and limits their area.

Give the model crystal a diamond lattice with cube edge $a=(8\Omega)^{1/3}$. An extrinsic stacking fault is one extra $\{111\}$ double layer, of thickness $b=a/\sqrt3=0.313$~nm, and it holds $b/\Omega$ atoms per unit area. If all ejected atoms are stored in faults, the fault area per unit wafer area is
\begin{equation}
\Sigma=\frac{\Omega N_e}{b}=\eta f_{\max}\frac{X}{b}.
\end{equation}
The fifth group, $A/\Omega^{1/3}$, enters here through $X/b$. At the ceiling, the reference oxide would supply $\Sigma=177$.

Let there be $\rho$ equal semicircular faults per unit wafer area, each of radius $r$. Then $\Sigma=\rho\pi r^2/2$, so
\begin{equation}
r=\sqrt{\frac{2\eta f_{\max}X}{\pi\rho b}} .
\end{equation}
For constant $\eta$ and $\rho$, the square root of Eq.~\eqref{eq:regimes} gives $r\propto\tau^{1/2}(1-\tau/8+\dots)$ at short times and $r\propto\tau^{1/4}(1-\tfrac12\tau^{-1/2}+\dots)$ at long times. The radius equals the spacing $\rho^{-1/2}$ when $\Sigma=\pi/2$, which happens at the thickness
\begin{equation}
X_F=\frac{\pi b}{2\eta f_{\max}},
\end{equation}
independent of $\rho$. At the ceiling, $X_F=0.886$~nm.

If instead the atoms stay dissolved during growth and precipitate afterwards, Eq.~\eqref{eq:both} applies and limits the reference oxide to $\Sigma\le2.28 \times 10^{-4}$. For an assumed density $\rho=1 \times 10^{5}$~cm$^{-2}$, the fault radius is then at most $381$~nm, or $0.0120$ of the spacing.